# Weibull Slopes of Successive Breakdowns in a Thin Insulator: a numerical check

```python
"""
Result under test: if breakdown spots form independently at many places and
their mean number is N(t) = (t/tau)**beta, the k-th breakdown time has a
Weibull-plot slope that tends to k*beta at low percentiles.

Symbols
  tau, beta : scale time (s) and exponent of the mean number of spots
  k         : order of the breakdown (1 = first)
  F         : fraction of devices whose k-th breakdown has occurred
  H         : -ln(1-F); the Weibull plot shows ln H against ln t
  cells, p  : number of places, and chance that one place has broken
"""
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammainc, gammaincc, gammaincinv

# Round model parameters, rough regime of an ultrathin gate insulator
beta = 1.2
tau = 1.0e4               # s
area_cm2 = 1.0e-4
thickness_nm = 2.0
stress_V = 3.0
place_area_nm2 = 1.0
target = 1.0e-4           # failed fraction, 100 ppm
companion = 0.01          # chance that a spot triggers a second at once
voltage_power = 40.0      # lifetime varies as voltage**(-voltage_power)
series_ohm = 100.0
soft_A, hard_A = 1.0e-5, 1.0e-3
sigma = 0.3               # device-to-device spread of ln(tau)
orders = (1, 2, 3)
rng = np.random.default_rng(12345)


def mean_number(t):
    return (t / tau) ** beta


def cell_cdf(k, cells, p):
    """Chance of at least k broken places, by explicit binomial sum."""
    term = math.exp((cells - k) * math.log1p(-p))
    for i in range(k):
        term *= (cells - i) / (i + 1) * p
    total = 0.0
    for j in range(k, k + 100):
        total += term
        term *= (cells - j) / (j + 1) * p / (1 - p)
    return total


def plot_slope(cdf, t, step=1e-3):
    """Weibull-plot slope of any distribution, by central difference."""
    def height(time):
        return math.log(-math.log1p(-cdf(time)))
    return (height(t * math.exp(step)) - height(t * math.exp(-step))) / (2 * step)


def slope_formula(k, n_mean):
    if n_mean < 2:
        hazard = -math.log1p(-gammainc(k, n_mean))
    else:
        hazard = -math.log(gammaincc(k, n_mean))
    return (beta * n_mean ** k * math.exp(-n_mean)
            / (math.gamma(k) * gammaincc(k, n_mean) * hazard))


def time_at(cdf, fraction):
    """Time at which a distribution reaches the given fraction."""
    root = brentq(lambda x: math.log(cdf(tau * math.exp(x)) / fraction),
                  math.log(1e-6), math.log(2.0), xtol=1e-11)
    return tau * math.exp(root)


# Simulated places: sorted breakdown times against the derived distribution
sim_cells, batches, rows = 400, 5, 8000
ordered = []
for _ in range(batches):
    times = tau * (sim_cells * rng.random((rows, sim_cells))) ** (1 / beta)
    ordered.append(np.sort(np.partition(times, 2, axis=1)[:, :3], axis=1))
ordered = np.vstack(ordered)
for t in (0.5 * tau, 1.4 * tau):
    for k in orders:
        derived = gammainc(k, mean_number(t))
        observed = np.mean(ordered[:, k - 1] <= t)
        error = math.sqrt(derived * (1 - derived) / len(ordered))
        # second term: bound on the finite-place error of the Poisson limit
        assert abs(observed - derived) < 4 * error + mean_number(t) / sim_cells

# Slopes from binomial sums against the slope formula and its limits
places = area_cm2 * 1e14 / place_area_nm2
for k in orders:
    def many_cells(t, k=k):
        return cell_cdf(k, places, mean_number(t) / places)
    for n_mean in (1e-3, 0.3, 2.0):
        t = tau * n_mean ** (1 / beta)
        assert abs(plot_slope(many_cells, t) - slope_formula(k, n_mean)) < 1e-5
    t = tau * 1e-4 ** (1 / beta)
    assert abs(plot_slope(many_cells, t) - k * beta) < 1e-3
    if k == 1:
        assert abs(plot_slope(many_cells, tau) - beta) < 1e-5
    else:
        t = tau * 1e-3 ** (1 / beta)
        loss = (1 - plot_slope(many_cells, t) / (k * beta)) / 1e-3
        assert abs(loss - 1 / (k + 1)) < 2e-3
        curve = [slope_formula(k, x) for x in np.logspace(-3, 2.7, 150)]
        assert np.all(np.diff(curve) < 0)
    assert abs(slope_formula(k, 600.0) / beta - 1) < 0.03

# Area law and finite number of places
area_gain = {}
for k in orders:
    p = 1e-4 / 1e6
    area_gain[k] = cell_cdf(k, 1e7, p) / cell_cdf(k, 1e6, p)
    assert abs(area_gain[k] / 10 ** k - 1) < 2e-3
    ratio = cell_cdf(k, 1000, 1e-9) / gammainc(k, 1e-6)
    assert abs(ratio - math.prod(1 - i / 1000 for i in range(k))) < 1e-7

# Times at the target fraction, and their low-percentile formula
t_exact, t_low = {}, {}
for k in orders:
    t_exact[k] = tau * gammaincinv(k, target) ** (1 / beta)
    n0 = (math.factorial(k) * target) ** (1 / k)
    t_low[k] = tau * n0 ** (1 / beta)
    shift = t_exact[k] / t_low[k] - 1
    assert abs(shift - n0 / ((k + 1) * beta)) < n0 ** 2


# Companions: dependence between spots changes the limiting slope
def companion_cdf(t, q):
    primary = mean_number(t) / (1 + q)
    return -math.expm1(-primary) - (1 - q) * primary * math.exp(-primary)


trial_q, trial_n, trials = 0.05, 0.05, 4_000_000
first = rng.poisson(trial_n / (1 + trial_q), trials)
count = first + rng.binomial(first, trial_q)
derived = companion_cdf(tau * trial_n ** (1 / beta), trial_q)
assert abs(np.mean(count >= 2) - derived) < 4 * math.sqrt(derived / trials)
assert abs(np.mean(count) - trial_n) < 4 * math.sqrt(1.2 * trial_n / trials)


def with_companions(t):
    return companion_cdf(t, companion)


assert abs(plot_slope(with_companions, tau * 1e-5 ** (1 / beta)) / beta - 1) < 1e-3
t_comp = time_at(with_companions, target)


# Voltage drop after the first spot: later ageing runs at a reduced pace
def slowed_cdf(t, pace):
    n_mean = mean_number(t)

    def integrand(y):
        t_first = t * y ** (1 / beta)
        age = t_first + pace * (t - t_first)
        added = mean_number(age) - n_mean * y
        return -n_mean * math.exp(-n_mean * y) * math.expm1(-added)
    return quad(integrand, 0, 1, epsabs=0, epsrel=1e-8, limit=200)[0]


assert abs(slowed_cdf(0.5 * tau, 1.0) / gammainc(2, mean_number(0.5 * tau)) - 1) < 1e-6
drop = {}
for name, current in (("soft", soft_A), ("hard", hard_A)):
    pace = (1 - current * series_ohm / stress_V) ** voltage_power
    factor = 2 * beta * quad(lambda u: u ** (beta - 1)
                             * ((u + pace * (1 - u)) ** beta - u ** beta), 0, 1)[0]
    t = tau * 1e-4 ** (1 / beta)
    assert abs(slowed_cdf(t, pace) / (factor * 1e-8 / 2) - 1) < 1e-3
    assert abs(plot_slope(lambda x: slowed_cdf(x, pace), t) - 2 * beta) < 1e-3
    t_drop = time_at(lambda x: slowed_cdf(x, pace), target)
    drop[name] = (1e3 * current * series_ohm, pace, factor, t_drop)

# Spread of tau between devices, averaged over a normal law for ln(tau)
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()


def spread_cdf(t, k):
    return float(weights @ gammainc(k, mean_number(t) * np.exp(beta * sigma * nodes)))


spread = {}
for k in orders:
    t = tau * 1e-5 ** (1 / beta)
    factor = math.exp((k * beta * sigma) ** 2 / 2)
    assert abs(spread_cdf(t, k) / gammainc(k, 1e-5) / factor - 1) < 1e-4
    assert abs(plot_slope(lambda x: spread_cdf(x, k), t) - k * beta) < 1e-3
    t_spread = time_at(lambda x: spread_cdf(x, k), target)
    spread[k] = (factor, t_spread, plot_slope(lambda x: spread_cdf(x, k), t_spread))

print(f"beta = {beta:.2f}, tau = {tau:.0f} s")
print(f"area = {area_cm2:.1e} cm2, thickness = {thickness_nm:.1f} nm")
print(f"stress = {stress_V:.1f} V, voltage/thickness = {10 * stress_V / thickness_nm:.1f} MV/cm")
print(f"target failed fraction = {1e6 * target:.0f} ppm")
for k in orders:
    print(f"k={k}: limiting slope k*beta = {k * beta:.2f}")
    print(f"  mean number at target = {gammaincinv(k, target):.4e}")
    print(f"  time at target: exact {t_exact[k]:.3f} s, low formula {t_low[k]:.3f} s")
    print(f"  time relative to first breakdown = {t_exact[k] / t_exact[1]:.2f}")
    s = [slope_formula(k, gammaincinv(k, f)) for f in (target, 0.01, 0.5)]
    print(f"  slope at 100 ppm, 1%, 50% = {s[0]:.3f}, {s[1]:.3f}, {s[2]:.3f}")
    print(f"  F ratio for 10 times the area (N=1e-4) = {area_gain[k]:.2f}")
    if k > 1:
        n10 = brentq(lambda x: slope_formula(k, x) - 0.9 * k * beta, 1e-3, 50)
        print(f"  slope 10% low at N = {n10:.3f}, F = {100 * gammainc(k, n10):.2f} %")
print(f"places of {place_area_nm2:.0f} nm2 = {places:.1e}")
print(f"finite-place relative change of F in the low tail, k=3 = {-3 / places:.1e}")
print(f"companion chance = {100 * companion:.1f} %")
print(f"  second breakdown at target = {t_comp:.2f} s")
print(f"  slope there = {plot_slope(with_companions, t_comp):.3f}")
print(f"series resistance = {series_ohm:.0f} ohm, voltage power = {voltage_power:.0f}")
for name, current in (("soft", soft_A), ("hard", hard_A)):
    mv, pace, factor, t_drop = drop[name]
    print(f"{name} first spot: {1e6 * current:.0f} uA, drop {mv:.1f} mV")
    print(f"  ageing pace g = {pace:.4f}, tail factor c = {factor:.4f}")
    print(f"  second breakdown at target = {t_drop:.2f} s")
print(f"spread of ln(tau) = {sigma:.2f}")
for k in orders:
    factor, t_spread, s = spread[k]
    print(f"  k={k}: tail factor {factor:.3f}, time {t_spread:.3f} s, slope {s:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
beta = 1.20, tau = 10000 s
area = 1.0e-04 cm2, thickness = 2.0 nm
stress = 3.0 V, voltage/thickness = 15.0 MV/cm
target failed fraction = 100 ppm
k=1: limiting slope k*beta = 1.20
  mean number at target = 1.0001e-04
  time at target: exact 4.642 s, low formula 4.642 s
  time relative to first breakdown = 1.00
  slope at 100 ppm, 1%, 50% = 1.200, 1.200, 1.200
  F ratio for 10 times the area (N=1e-4) = 10.00
k=2: limiting slope k*beta = 2.40
  mean number at target = 1.4209e-02
  time at target: exact 288.719 s, low formula 287.583 s
  time relative to first breakdown = 62.20
  slope at 100 ppm, 1%, 50% = 2.389, 2.294, 1.821
  F ratio for 10 times the area (N=1e-4) = 99.94
  slope 10% low at N = 0.397, F = 6.08 %
k=3: limiting slope k*beta = 3.60
  mean number at target = 8.6176e-02
  time at target: exact 1296.648 s, low formula 1273.626 s
  time relative to first breakdown = 279.34
  slope at 100 ppm, 1%, 50% = 3.523, 3.233, 2.283
  F ratio for 10 times the area (N=1e-4) = 999.33
  slope 10% low at N = 0.426, F = 0.94 %
places of 1 nm2 = 1.0e+10
finite-place relative change of F in the low tail, k=3 = -3.0e-10
companion chance = 1.0 %
  second breakdown at target = 168.25 s
  slope there = 1.515
series resistance = 100 ohm, voltage power = 40
soft first spot: 10 uA, drop 1.0 mV
  ageing pace g = 0.9868, tail factor c = 0.9856
  second breakdown at target = 290.47 s
hard first spot: 1000 uA, drop 100.0 mV
  ageing pace g = 0.2577, tail factor c = 0.2352
  second breakdown at target = 528.30 s
spread of ln(tau) = 0.30
  k=1: tail factor 1.067, time 4.398 s, slope 1.200
  k=2: tail factor 1.296, time 259.382 s, slope 2.386
  k=3: tail factor 1.792, time 1108.573 s, slope 3.501
ALL CHECKS PASSED
```
